## Reading a ground plane's doping from threshold shifts

### Model

An n-channel silicon-on-insulator transistor has an undoped film of thickness $t_\mathrm{si}$, a front oxide $t_1$ and a buried oxide $t_\mathrm{box}$. Below the buried oxide lies a uniform p-type ground plane of unknown doping $N$. Source and drain are grounded, and the substrate bias is $V_\mathrm{sub}$. The premises are:

- at threshold the front surface potential has a fixed value, and the film holds no mobile or fixed charge;
- the oxides and their interfaces hold no charge;
- the ground plane obeys the depletion approximation and is thicker than its depletion layer.

Let $D\ge 0$ be the electric displacement from gate to substrate. It is the same in the film and both oxides, and it ends on the ionized acceptors of a depletion layer of width $x_d$:

$$D=qNx_d,\qquad \phi_s=\frac{qNx_d^2}{2\varepsilon_\mathrm{si}} .$$

Here $\phi_s$ is the band bending in the ground plane. Write $V_0$ for the substrate bias at which $D=0$ at threshold, and $V^*$ for the threshold voltage there. Adding the potential drops gives

$$V_T-V^*=\frac{D}{C_1},\qquad V_0-V_\mathrm{sub}=D\left(\frac1{C_\mathrm{si}}+\frac1{C_\mathrm{box}}\right)+\phi_s ,$$

with $C_1=\varepsilon_\mathrm{ox}/t_1$, $C_\mathrm{si}=\varepsilon_\mathrm{si}/t_\mathrm{si}$ and $C_\mathrm{box}=\varepsilon_\mathrm{ox}/t_\mathrm{box}$. Eliminating $D$ yields a parabola in $y=V_T-V^*$:

$$V_0-V_\mathrm{sub}=ay+by^2,\qquad a=C_1\left(\frac1{C_\mathrm{si}}+\frac1{C_\mathrm{box}}\right),\qquad b=\frac{C_1^2}{2q\varepsilon_\mathrm{si}N}. \tag{1}$$

Since $2by=C_1x_d/\varepsilon_\mathrm{si}$, the coupling is

$$\frac{dV_T}{dV_\mathrm{sub}}=-\frac1{a+2by}=-\frac1{C_1}\left[\frac1{C_\mathrm{si}}+\frac1{C_\mathrm{box}}+\frac{x_d}{\varepsilon_\mathrm{si}}\right]^{-1}. \tag{2}$$

The depletion layer thus acts as a further capacitor in series.

### Data and task

The model device has $t_1=$ 2 nm, $t_\mathrm{si}=$ 7 nm and $t_\mathrm{box}=$ 25 nm, at 300 K. The relative permittivities are assumed to be 11.7 for the semiconductor and 3.9 for both oxides. The following readings were made for this exercise and rounded to a tenth of a millivolt.

| Reading | $V_\mathrm{sub}$ (V) | $V_T$ (mV) |
|---|---|---|
| $V_1$ | 0 | 412.0 |
| $V_2$ | −2 | 537.7 |
| $V_3$ | −4 | 648.5 |
| $V_4$ | −3 | 594.5 |

Their errors are independent, with standard deviation $\sigma=$ 0.2 mV; the bias errors are taken as zero. Find $N$ and $V_0$ from the first three readings, and test the model with the fourth.

### Inversion

Let $P(V)$ be the value of $-V_\mathrm{sub}$ at threshold voltage $V$. By (1) it is a quadratic with leading coefficient $b$. With $h=$ 2 V, $d_1=V_2-V_1$ and $d_2=V_3-V_2$, its second divided difference is

$$b=\frac{h/d_2-h/d_1}{d_1+d_2}=\frac{h(d_1-d_2)}{d_1d_2(d_1+d_2)} . \tag{3}$$

The readings give $b=$ 9.05 V$^{-1}$, and (1) then gives

$$N=\frac{C_1^2}{2q\varepsilon_\mathrm{si}b},$$

that is, $N=$ 9.93 × 10¹⁷ cm$^{-3}$.

The chord slope of a parabola equals its slope at the midpoint of the chord. The slopes $g_i=P'(V_i)$ are therefore

$$g_1=\frac h{d_1}-bd_1,\qquad g_2=\frac h{d_1}+bd_1,\qquad g_3=\frac h{d_2}+bd_2 .$$

At the first reading $g_1=a+2by_1$, so

$$y_1=\frac{g_1-a}{2b},\qquad V_0=ay_1+by_1^2,\qquad V^*=V_1-y_1 . \tag{4}$$

The layer thicknesses give $a=$ 13.7. Hence $y_1=$ 61.2 mV and $V_0=$ 0.870 V. At zero substrate bias the ground plane is already depleted to $x_d=C_1y_1/(qN)=$ 6.64 nm, and by (2) the coupling there has magnitude $1/g_1=$ 0.0677.

### How the errors carry through

Shift each reading by a small $\delta V_i$ at fixed bias. The new parabola $P+\delta P$ must pass through the shifted points, so to first order $\delta P(V_i)=-g_i\,\delta V_i$. Since $\delta P$ is itself quadratic, Lagrange interpolation gives

$$\delta P(V)=-\sum_{i=1}^{3}L_i(V)\,g_i\,\delta V_i,\qquad L_i(V)=w_i\prod_{j\ne i}(V-V_j),\qquad w_i=\prod_{j\neq i}\frac1{V_i-V_j}, \tag{5}$$

where $j$ runs over the other two of the three fitted readings.

**Doping.** The leading coefficient of (5) is $\delta b=-\sum_i w_ig_i\,\delta V_i$. As $N\propto1/b$,

$$\frac{\sigma_N}{N}=\frac{\sigma_b}{b}=\frac{\sigma}{b}\sqrt{\sum_{i=1}^{3}(w_ig_i)^2},$$

which is 3.3 percent. The coefficient $a$ is absent from (3), so errors in $t_\mathrm{box}$ and $t_\mathrm{si}$ do not enter $N$. The front oxide does enter: $N\propto t_1^{-2}$, so a small relative error in $t_1$ appears doubled in $N$, with opposite sign.

**Flat-band bias.** By (4), $V_0=-P(V^*)$ with $P'(V^*)=a$. Varying both relations gives

$$\delta V^*=\frac{\delta a-\delta P'(V^*)}{2b},\qquad \delta V_0=-\delta P(V^*)-a\,\delta V^* .$$

Inserting (5),

$$\delta V_0=\sum_{i=1}^{3}g_i\left[L_i(V^*)-\frac a{2b}L_i'(V^*)\right]\delta V_i-\frac{a}{2b}\,\delta a . \tag{6}$$

Adding the reading terms in quadrature gives a standard deviation of 0.087 V. A buried oxide thicker by 0.2 nm than stated raises $a$ by $\delta t_\mathrm{box}/t_1$ and lowers the inferred $V_0$ by 0.076 V. 

### Test with the fourth reading

Solving (1) at $V_\mathrm{sub}=$ −3 V with the inferred parameters predicts

$$V_T=V^*+\frac{-a+\sqrt{a^2+4b(V_0-V_\mathrm{sub})}}{2b},$$

or 594.6 mV. At fixed bias, (5) gives the error of this prediction as $\delta V_T=\sum_iL_i(V_T)g_i\,\delta V_i/P'(V_T)$, with standard deviation 0.16 mV. Combined in quadrature with the error of $V_4$, this becomes 0.26 mV. The reading differs from the prediction by 0.14 mV, less than one combined standard deviation, so it is consistent with the model.

### The depletion window

Take the onset of inversion in the ground plane as $\phi_s=2\phi_F$, with $\phi_F=(k_BT/q)\ln(N/n_i)$, its electrons being in equilibrium with the substrate contact. For an assumed $n_i=$ 10¹⁰ cm$^{-3}$, the greatest depletion width is

$$x_m=\sqrt{\frac{4\varepsilon_\mathrm{si}\phi_F}{qN}},$$

which equals 35.2 nm. Between $D=0$ and this onset, the threshold moves by $y_m=qNx_m/C_1$, or 324 mV, while the substrate bias spans

$$W=2\phi_F+qNx_m\left(\frac1{C_\mathrm{si}}+\frac1{C_\mathrm{box}}\right)=2\phi_F+ay_m, \tag{7}$$

or 5.39 V. The window thus runs from $V_0$ down to $V_0-W=$ −4.52 V. At the inferred values it contains all four biases, as the use of (1) requires.

Because $y_m\propto\sqrt{N\phi_F}$, the doping error carries into the width as

$$\sigma_W=\left[\frac{2k_BT}{q}+\frac{ay_m}{2}\left(1+\frac{k_BT}{q\phi_F}\right)\right]\frac{\sigma_N}{N},$$

which gives 0.080 V from the reading errors.

A perfectly conducting plane would have $x_d=0$ and coupling of magnitude $1/a$. By (2), depletion lowers this by the fraction

$$\frac{x_m}{x_m+t_\mathrm{si}+(\varepsilon_\mathrm{si}/\varepsilon_\mathrm{ox})t_\mathrm{box}}$$

at the inversion end of the window, here 30.0 percent. The ground plane therefore acts as a conductor throughout the window if $x_m\ll t_\mathrm{si}+(\varepsilon_\mathrm{si}/\varepsilon_\mathrm{ox})t_\mathrm{box}$.